**Q: Does the X in one-step matrix X2C have to come from the very matrix I am transforming?**

I have the s₁/₂ block of Pb⁸¹⁺ in 30 Gaussians. The recipe says: diagonalise the 2N-dimensional Dirac matrix, collect the N positive-energy eigenvectors (A, B), form X = B A⁻¹, and build the two-component matrix from it. The free particle has a closed-form X. If I use that one and keep the nuclear potential everywhere else, which step of the derivation breaks, and how far does the 1s level move?

---

**A:** The broken step is the vanishing of one off-diagonal block. The level moves down, by an amount that is second order in that block. Here is the derivation, then the size for your ion.

**Conventions**

Atomic units, c = 1/α, rest energy subtracted, point nucleus V(r) = −Z/r with Z = 82. The large radial function is Σ Aᵢ gᵢ and the small one is (1/2c) Σ Bᵢ qᵢ, where gᵢ ∝ r exp(−aᵢr²) is normalised and qᵢ = gᵢ′ − gᵢ/r. With S the overlap of the gᵢ, Tᵢⱼ = ½∫qᵢqⱼ dr, Vᵢⱼ = ∫gᵢVgⱼ dr and Wᵢⱼ = ∫qᵢVqⱼ dr, the parent problem is

D (A; B) = M (A; B) E

D = [ V , T ; T , W/4c² − T ],  M = [ S , 0 ; 0 , T/2c² ]

"Positive-energy" means the upper N eigenvalues. For this ion they all lie above −2c², and the lower N lie below it.

**Where the assumption enters**

For any N×N matrix X, put U = (1; X) and define

L = U†DU = V + TX + X†T + X†(W/4c² − T)X
S̃ = U†MU = S + X†TX/2c²

Choose R with R†S̃R = S. Then h − ES = R†(L − ES̃)R, so h = R†LR with metric S has the eigenvalues of L with metric S̃. This much holds for every X.

Now assume that (A, B) are eigenvectors of this same D. A is invertible: otherwise the positive-energy span would contain a vector (0; b), whose energy quotient is at most −2c² because W is negative, while every quotient in that span is above −2c². So U = (A; B)A⁻¹, and

DU = MUG,  G = A E A⁻¹

The upper row gives G = S⁻¹(V + TX). Put into the lower row, this gives the Riccati equation K = 0, with

K = T + (W/4c² − T)X − (T/2c²) X S⁻¹(V + TX)

Also L = U†MUG = S̃G, hence LA = S̃AE: the N positive energies of the parent. Mixing the eigenvectors, (A, B) → (AQ, BQ) with invertible Q, leaves X = BA⁻¹ unchanged.

The assumption is therefore used in one place: DU = MUG, which is equivalent to K = 0.

**Dropping it**

Take a general X, and complete the basis with the columns C = (Y; 1), where Y = −S⁻¹X†T/2c². This choice makes U†MC = 0. The coupling block is then

C†DU = K

so the Riccati residual is the matrix element of D between the two subspaces. Write L′ = C†DC and S̃′ = C†MC. For an eigenvector Ua + Cb of D,

(L − ES̃)a + K†b = 0
Ka + (L′ − ES̃′)b = 0

Eliminating b gives

[ L + K†(ES̃′ − L′)⁻¹K ] a = E S̃ a

X2C with the wrong X omits the second term in the bracket. Let La = E⁰S̃a with a†S̃a = 1. First-order perturbation theory in the omitted term gives the first correction:

**Δ = a†K†(E⁰S̃′ − L′)⁻¹K a**

It is quadratic in K.

**The free-particle X**

Let T a = t S a. With V = W = 0 the Riccati equation reduces to 1 − x − (t/2c²)x² = 0, whose positive-branch root is

x = 2 / [1 + √(1 + 2t/c²)]

The free X has these eigenvalues on the eigenvectors a. Its residual vanishes without the potential, so with the potential switched on

K = WX/4c² − (T/2c²) X S⁻¹V

This is the nuclear attraction acting between the positive and negative free-particle branches.

The sign of Δ follows. The columns C span the negative free branch, where the free matrix is at most −2c², and the attraction lowers it further. Since E⁰ lies above −2c² here, E⁰S̃′ − L′ is positive definite and Δ ≥ 0. The true 1s level lies above the one computed with the free X.

For the lowest level Δ is also an upper bound on the shift. Let f(E) be the lowest eigenvalue of the bracket with metric S̃. The inverse (ES̃′ − L′)⁻¹ decreases as E rises above −2c², so f does too, and the true level solves E = f(E). Because E ≥ E⁰,

E = f(E) ≤ f(E⁰) ≤ E⁰ + Δ

where the last step uses a as a trial vector. Thus 0 ≤ E − E⁰ ≤ Δ.

**Numbers for Pb⁸¹⁺**

I take assumed even-tempered exponents aᵢ = 5 × 1.95ⁱ a₀⁻², i = 0 … N − 1, with N = 30. With a = aᵢ, b = aⱼ and p = a + b, the integrals are

Sᵢⱼ = (2√(ab)/p)^(3/2)
Tᵢⱼ = 3ab Sᵢⱼ/p
Vᵢⱼ = −2Z √(p/π) Sᵢⱼ
Wᵢⱼ = −8Z ab Sᵢⱼ/√(πp)

The 1s energy of the parent matrix differs from the point-nucleus Dirac value c²[√(1 − Z²α²) − 1] by 5 × 10⁻⁴ %. The two lowest levels, in keV, are:

```
level   X from D itself   X from free particle   true shift
1s      −101.58           −106.34                4.76
2s      −26.060           −26.679                0.619
```

For 1s the first correction is

Δ = 5.14 keV

or 5.1 % of the 1s binding energy. The ratio of Δ to the true shift is 1.08, and the bound E − E⁰ ≤ Δ is satisfied. These values belong to the point-nucleus model in this basis.

**What this means for reusing an X**

Suppose X comes from another potential V′, with matrices V′ and W′, in the same basis. Subtracting its vanishing residual from K leaves

K = (W − W′)X/4c² − (T/2c²) X S⁻¹(V − V′)

The coupling is linear in the difference of the potentials, so the leading energy error is quadratic in it. The free-particle choice is the case V′ = 0, where the difference is the full attraction of the lead nucleus. With V′ = V the coupling vanishes, and the N positive energies of the parent matrix come back.